# Monte Carlo Transmission of an Effusion Channel and the Vapour-Pressure Correction: test program

```python
"""Molecular-flow transmission W of a cylindrical channel with length = diameter.

Result under test: W = 0.514 for cosine-law entry and diffuse walls, and the
cell pressure is P = P_app / W, where P_app is the pressure inferred from mass
loss by the thin-orifice effusion formula.
Lengths inside the tracers are in units of the cylinder radius, so length =
diameter means length 2. A ray has position (x, y, z) and unit direction
(ux, uy, uz), with z along the axis. In the cell, 'stick' is the condensation
coefficient of the sample.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

rng = np.random.default_rng(20240611)


def diffuse(n):
    """Cosine-law direction: component along the normal and two tangents."""
    u = rng.random(n)
    azimuth = 2 * np.pi * rng.random(n)
    s = np.sqrt(1 - u)
    return np.sqrt(u), s * np.cos(azimuth), s * np.sin(azimuth)


def distance_to_side(x, y, ux, uy):
    """Path length to the side wall of a cylinder of unit radius."""
    a = ux * ux + uy * uy
    b = x * ux + y * uy
    c = np.minimum(x * x + y * y - 1, 0.0)
    return (-b + np.sqrt(b * b - a * c)) / a


def trace_tube(n, length, specular=0.0, isotropic_entry=False):
    """Counts of transmitted rays, rays transmitted uncollided, wall hits."""
    x, y, z = np.sqrt(rng.random(n)), np.zeros(n), np.zeros(n)
    uz, ux, uy = diffuse(n)
    if isotropic_entry:
        uz = rng.random(n)
        azimuth = 2 * np.pi * rng.random(n)
        s = np.sqrt(1 - uz**2)
        ux, uy = s * np.cos(azimuth), s * np.sin(azimuth)
    passed, direct, hits = 0, None, 0
    while x.size:
        path = distance_to_side(x, y, ux, uy)
        z_new = z + uz * path
        passed += np.count_nonzero(z_new >= length)
        if direct is None:
            direct = passed
        keep = (z_new > 0) & (z_new < length)
        x, y = (x + ux * path)[keep], (y + uy * path)[keep]
        z = z_new[keep]
        hits += x.size
        normal, tangent, axial = diffuse(x.size)
        vx, vy = -x * normal - y * tangent, -y * normal + x * tangent
        vz = axial
        if specular > 0:
            ox, oy, oz = ux[keep], uy[keep], uz[keep]
            radial = ox * x + oy * y
            mirror = rng.random(x.size) < specular
            vx = np.where(mirror, ox - 2 * radial * x, vx)
            vy = np.where(mirror, oy - 2 * radial * y, vy)
            vz = np.where(mirror, oz, vz)
        ux, uy, uz = vx, vy, vz
    return passed, direct, hits


def trace_cell(n, height, hole, stick, transmission):
    """Chance that a molecule let in through the lid hole escapes again
    before it condenses on the sample that covers the cell floor. The channel
    is simplified to a hole with cosine-law entry and fixed transmission."""
    x, y, z = hole * np.sqrt(rng.random(n)), np.zeros(n), np.zeros(n)
    uz, ux, uy = diffuse(n)
    escaped = 0
    while x.size:
        path = distance_to_side(x, y, ux, uy)
        z_new = z + uz * path
        lid, floor = z_new <= 0, z_new >= height
        flat = lid | floor
        plane = np.where(lid, 0.0, height)
        path = np.where(flat, (plane - z) / uz, path)
        x, y = x + ux * path, y + uy * path
        z = np.where(flat, plane, z_new)
        chance = rng.random(x.size)
        out = lid & (x * x + y * y < hole**2) & (chance < transmission)
        stuck = floor & (chance < stick)
        escaped += np.count_nonzero(out)
        keep = ~(out | stuck)
        x, y, z, lid, flat = x[keep], y[keep], z[keep], lid[keep], flat[keep]
        normal, t1, t2 = diffuse(x.size)
        ux = np.where(flat, t1, -x * normal - y * t1)
        uy = np.where(flat, t2, -y * normal + x * t1)
        uz = np.where(flat, np.where(lid, normal, -normal), t2)
    return escaped / n


def ring_to_end(d):
    return (d * d + 2) / (2 * np.sqrt(d * d + 4)) - d / 2


def ring_to_ring(d):
    return 0.5 - d * (d * d + 6) / (2 * (d * d + 4)**1.5)


def disc_to_disc(length):
    return (length**2 + 2 - length * np.sqrt(length**2 + 4)) / 2


def clausing(length, n=120):
    """Transmission from the integral equation; kernel kink is subtracted."""
    g, weight = np.polynomial.legendre.leggauss(n)
    x, weight = (g + 1) * length / 2, weight * length / 2
    kernel = ring_to_ring(np.abs(x[:, None] - x[None, :])) * weight
    row = 1 - ring_to_end(x) - ring_to_end(length - x)
    matrix = np.diag(1 + kernel.sum(axis=1) - row) - kernel
    escape = np.linalg.solve(matrix, ring_to_end(length - x))
    W = disc_to_disc(length) + np.sum(weight * 2 * ring_to_end(x) * escape)
    return W, np.interp(length / 2, x, escape)


# --- view-factor kernels against surface quadrature of their definition
d = 0.7
end_quad = dblquad(
    lambda r, p: d * (1 - r * np.cos(p)) * r
    / (np.pi * (1 + r * r - 2 * r * np.cos(p) + d * d)**2),
    0, 2 * np.pi, 0, 1)[0]
ring_quad = quad(lambda p: (1 - np.cos(p))**2
                 / (np.pi * (2 - 2 * np.cos(p) + d * d)**2), 0, 2 * np.pi)[0]
assert abs(end_quad - ring_to_end(d)) < 1e-6
assert abs(ring_quad - ring_to_ring(d)) < 1e-7

# --- integral equation: convergence, and the symmetry value at mid-channel
length = 2.0
W_int, escape_mid = clausing(length)
assert abs(W_int - clausing(length, 240)[0]) < 1e-6
assert abs(escape_mid - 0.5) < 1e-4
assert round(W_int, 3) == 0.514

# --- Monte Carlo in batches
batches, per_batch = 50, 100_000
counts = np.array([trace_tube(per_batch, length) for _ in range(batches)])
N = batches * per_batch
W_mc, direct_mc, hits_mc = counts.sum(axis=0) / N
sigma = np.sqrt(W_mc * (1 - W_mc) / N)
scatter = np.std(counts[:, 0] / per_batch, ddof=1) / np.sqrt(batches)
view = disc_to_disc(length)
assert abs(W_mc - W_int) < 4 * sigma
assert abs(direct_mc - view) < 4 * np.sqrt(view * (1 - view) / N)
assert abs(hits_mc - length) < 0.01
assert 0.6 < scatter / sigma < 1.5

# --- variants: wrong entry law, partly specular wall, fully specular wall
n_var = 1_000_000
W_iso = sum(trace_tube(100_000, length, isotropic_entry=True)[0]
            for _ in range(10)) / n_var
W_spec = sum(trace_tube(100_000, length, specular=0.1)[0]
             for _ in range(10)) / n_var
assert W_iso < W_int - 0.02
assert W_spec > W_int + 0.005
assert trace_tube(1000, length, specular=1.0)[0] == 1000
W_short, W_long = clausing(0.9 * length)[0], clausing(1.1 * length)[0]
W_interp = 1 / (1 + 3 * length / 8)
assert W_long < W_int < W_short and W_interp > W_int

# --- worked example: terbium source in a Knudsen cell
T, molar_mass = 1600.0, 158.925e-3            # K, kg/mol
diameter, loss, hours = 1.0e-3, 1.20e-6, 10.0  # m, kg, h
cell_diameter, cell_height = 10e-3, 10e-3      # m
area = np.pi * diameter**2 / 4
seconds = hours * 3600
mass_flux = loss / (area * seconds)
P_app = mass_flux * np.sqrt(2 * np.pi * const.R * T / molar_mass)
P = P_app / W_mc
torr = const.torr

# mass loss predicted from the corrected pressure by velocity quadrature
atom_mass = molar_mass / const.N_A
mean_forward = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                    0, np.inf)[0] * np.sqrt(const.k * T / atom_mass)
loss_check = P / (const.k * T) * mean_forward * atom_mass * area * seconds * W_int
assert abs(loss_check / loss - 1) < 4 * sigma / W_mc + 1e-6

# --- sizes of neglected effects
atom_diameter = 0.45e-9     # m, rough
heat = 370e3                # J/mol, rough
expansion = 5e-6            # 1/K, rough, refractory-metal lid
v1, v2 = rng.normal(size=(2, 400_000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01
free_path = const.k * T / (np.sqrt(2) * np.pi * atom_diameter**2 * P)
assert free_path / diameter > 100
area_growth = (1 + expansion * (T - 293))**2 - 1
ten_kelvin = np.exp(heat / const.R * (1 / T - 1 / (T + 10))) - 1
T_mimic = 1 / (1 / T + np.log(P / P_app) * const.R / heat)

hole = diameter / cell_diameter
supply = {}
for stick, tolerance in ((1.0, 0.5), (0.3, 0.15)):
    ratio = W_int * hole**2 / stick            # W A / (stick S)
    estimate = ratio / (1 + ratio)
    traced = np.mean([trace_cell(100_000, 2 * cell_height / cell_diameter,
                                 hole, stick, W_int) for _ in range(4)])
    # the estimate ignores the uneven filling of the cell, most felt at stick 1
    assert abs(traced / estimate - 1) < tolerance
    supply[stick] = (estimate, traced)

print(f"Rays traced: {N}")
print(f"W, Monte Carlo: {W_mc:.5f}")
print(f"Standard error of W, binomial: {sigma:.5f}")
print(f"Standard error of W, from batch scatter: {scatter:.5f}")
print(f"W, Clausing integral equation: {W_int:.6f}")
print(f"Uncollided fraction, Monte Carlo: {direct_mc:.5f}")
print(f"Uncollided fraction, view factor: {view:.5f}")
print(f"Mean wall hits per molecule, Monte Carlo: {hits_mc:.4f}")
print(f"Mean wall hits per molecule, L/R: {length:.4f}")
print(f"W with wrong isotropic entry: {W_iso:.4f}")
print(f"W from interpolation 1/(1+3L/8R): {W_interp:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"Molar mass of Tb: {molar_mass*1e3:.3f} g/mol")
print(f"Channel diameter and length: {diameter*1e3:.2f} mm")
print(f"Channel area: {area*1e6:.4f} mm2")
print(f"Mass loss: {loss*1e6:.2f} mg in {hours:.0f} h")
print(f"Mass flux through mouth: {mass_flux:.4e} kg/(m2 s)")
print(f"Apparent pressure (W = 1): {P_app/torr:.3e} Torr")
print(f"Corrected pressure: {P/torr:.3e} Torr = {P:.4f} Pa")
print(f"Correction factor 1/W: {1/W_mc:.4f}")
print(f"Relative statistical error of P: {100*sigma/W_mc:.3f} %")
print(f"Mass loss recomputed by quadrature: {loss_check*1e6:.4f} mg")
print(f"Rough atomic diameter: {atom_diameter*1e9:.2f} nm")
print(f"Mean free path: {free_path*1e3:.0f} mm")
print(f"Knudsen number (free path / diameter): {free_path/diameter:.0f}")
print(f"W with 10 % specular reflection: {W_spec:.4f}")
print(f"Change of P from 10 % specular: {100*(W_int/W_spec-1):.1f} %")
print(f"W at L/D = 0.9: {W_short:.4f}")
print(f"W at L/D = 1.1: {W_long:.4f}")
print(f"Rough lid expansion coefficient: {expansion:.1e} 1/K")
print(f"Growth of hot channel area from 293 K: {100*area_growth:.2f} %")
print(f"Rough heat of sublimation: {heat/1e3:.0f} kJ/mol")
print(f"Rise of vapour pressure for +10 K: {100*ten_kelvin:.1f} %")
print(f"Temperature error that mimics W = 1: {T-T_mimic:.1f} K")
print(f"Cell (sample) diameter: {cell_diameter*1e3:.0f} mm")
print(f"Cell height: {cell_height*1e3:.0f} mm")
for stick, (estimate, traced) in supply.items():
    print(f"Supply deficit, alpha = {stick}, well mixed: {100*estimate:.2f} %")
    print(f"Supply deficit, alpha = {stick}, traced with cosine-entry hole: {100*traced:.2f} %")
print("OK")
```

Output:

```
Rays traced: 5000000
W, Monte Carlo: 0.51393
Standard error of W, binomial: 0.00022
Standard error of W, from batch scatter: 0.00021
W, Clausing integral equation: 0.514231
Uncollided fraction, Monte Carlo: 0.17134
Uncollided fraction, view factor: 0.17157
Mean wall hits per molecule, Monte Carlo: 2.0003
Mean wall hits per molecule, L/R: 2.0000
W with wrong isotropic entry: 0.4261
W from interpolation 1/(1+3L/8R): 0.5714
Temperature: 1600 K
Molar mass of Tb: 158.925 g/mol
Channel diameter and length: 1.00 mm
Channel area: 0.7854 mm2
Mass loss: 1.20 mg in 10 h
Mass flux through mouth: 4.2441e-05 kg/(m2 s)
Apparent pressure (W = 1): 2.309e-04 Torr
Corrected pressure: 4.492e-04 Torr = 0.0599 Pa
Correction factor 1/W: 1.9458
Relative statistical error of P: 0.043 %
Mass loss recomputed by quadrature: 1.2007 mg
Rough atomic diameter: 0.45 nm
Mean free path: 410 mm
Knudsen number (free path / diameter): 410
W with 10 % specular reflection: 0.5472
Change of P from 10 % specular: -6.0 %
W at L/D = 0.9: 0.5390
W at L/D = 1.1: 0.4919
Rough lid expansion coefficient: 5.0e-06 1/K
Growth of hot channel area from 293 K: 1.31 %
Rough heat of sublimation: 370 kJ/mol
Rise of vapour pressure for +10 K: 18.9 %
Temperature error that mimics W = 1: 37.4 K
Cell (sample) diameter: 10 mm
Cell height: 10 mm
Supply deficit, alpha = 1.0, well mixed: 0.51 %
Supply deficit, alpha = 1.0, traced with cosine-entry hole: 0.43 %
Supply deficit, alpha = 0.3, well mixed: 1.69 %
Supply deficit, alpha = 0.3, traced with cosine-entry hole: 1.59 %
OK
```
